# Elastically preferred directions of coherent composition waves in cubic crystals

## 1. Definitions and conventions

An alloy crystal has the composition $x_0+\delta(\mathbf r)$, where $x_0$ is the mean and

$$\delta(\mathbf r)=A\cos(\mathbf k\cdot\mathbf r),\qquad \mathbf k=k\,\mathbf n,\quad |\mathbf n|=1 .$$

A small free piece of composition $x_0+\delta$ would have a lattice constant larger by the fraction $\eta\delta$, with $\eta\neq0$. The crystal is coherent: its lattice planes continue unbroken through the wave, so the pieces cannot all take their free size. Strains $\varepsilon_{ij}$ are measured from the free lattice at $x_0$, and the elastic strain is $e_{ij}=\varepsilon_{ij}-\eta\delta\,\delta_{ij}$, where $\delta_{ij}$ with indices is the unit tensor.

Elasticity is linear, the moduli do not depend on composition, and the body is large, with no outer load and negligible surface effects. With the cube axes as coordinates,

$$\sigma_{ij}=C_{12}\,(\mathrm{tr}\,e)\,\delta_{ij}+2C_{44}e_{ij}+a\,e_{ii}\delta_{ij},\qquad a=C_{11}-C_{12}-2C_{44},$$

without summation in the last term. The energy density is $\frac12\sigma_{ij}e_{ij}$, summed over both indices. With

$$K=\tfrac13(C_{11}+2C_{12}),\qquad C'=\tfrac12(C_{11}-C_{12}),$$

it separates into compression, which is resisted by $K$, changes of the relative lengths of the cube edges, resisted by $C'$, and changes of the angles between them, resisted by $C_{44}$. A stable crystal has all three positive. Note that $a=2(C'-C_{44})$.

**Statement.** The mean elastic energy density is $Y(\mathbf n)\,\eta^2A^2/2$. If $2C_{44}>C_{11}-C_{12}$ ($a<0$), $Y$ is lowest along the 001 family and highest along 111. If $2C_{44}<C_{11}-C_{12}$ ($a>0$), the two exchange places. At equality all directions cost the same. This holds for every set of stable cubic moduli within this purely elastic model. In piezoelectric crystals such as zinc blende, the electric field of the wave adds a cost along 111 and none along 001. For a piezoelectric constant $e_{14}\approx0.1$ C/m² and a dielectric constant near 14 this is about 0.1 % of $Y$ (0.02 % to 0.2 % for $e_{14}$ from 0.045 to 0.16 C/m²). It can change the cheapest direction only when $a$ is positive and below a few per cent of $C_{44}$.

## 2. Relaxing the displacements

The total strain is a uniform part plus the strain of a periodic displacement. The uniform part does not couple to the wave, because $\delta$ averages to zero. It adds a non-negative energy, so it vanishes at the minimum. Periodic displacements with other wave vectors likewise add energy without coupling to $\delta$. What remains is

$$\mathbf u=\eta\,\frac{A}{k}\,\mathbf w\sin(\mathbf k\cdot\mathbf r),\qquad
\varepsilon_{ij}=\eta\delta\,\tfrac12(w_in_j+w_jn_i),$$

with a dimensionless vector $\mathbf w$ to be found. A component in phase with $\delta$ would give a strain out of phase with it, hence no coupling, and it is zero too.

The energy density is $\eta^2\delta^2$ times a function of $\mathbf w$ with three parts:

- The unit strain alone produces the stress $3K\delta_{ij}$, so its energy is $\frac12\cdot3\cdot3K=\frac92K$.
- The cross term is $-3K$ times the trace of the wave strain, which is $-3K\,\mathbf n\cdot\mathbf w$.
- The wave strain alone gives $\frac12\mathbf w\cdot\Gamma\mathbf w$, where $\Gamma\mathbf w$ is the traction of that strain on a plane with normal $\mathbf n$.

Hooke's law supplies the traction. Its three terms, contracted with $n_j$, are

$$(\Gamma\mathbf w)_i=C_{12}(\mathbf n\cdot\mathbf w)n_i+C_{44}\big[w_i+(\mathbf n\cdot\mathbf w)n_i\big]+a\,n_i^2w_i .$$

With $x_i=n_i^2$, so that $x_1+x_2+x_3=1$, this reads

$$\Gamma=D+b\,\mathbf n\mathbf n^{T},\qquad D_i=C_{44}+a x_i,\qquad b=C_{12}+C_{44}.$$

$\Gamma$ is positive definite, because a nonzero $\mathbf w$ always gives a nonzero strain: if $w_in_j+w_jn_i=0$, contraction with $n_in_j$ gives $\mathbf n\cdot\mathbf w=0$, and contraction with $n_j$ then gives $\mathbf w=0$.

The minimum over $\mathbf w$ is at $\Gamma\mathbf w=3K\mathbf n$. There the quadratic term is minus half the cross term, so

$$Y(\mathbf n)=\tfrac12\left[9K-9K^2q\right],\qquad q=\mathbf n\cdot\Gamma^{-1}\mathbf n .$$

The average $\langle\delta^2\rangle=A^2/2$ gives the stated energy. The wavelength has dropped out: continuum elasticity selects a direction but no period.

## 3. Reducing the direction dependence to one ratio

Take first all $D_i\neq0$, and solve $\Gamma\mathbf v=\mathbf n$, so that $q=\mathbf n\cdot\mathbf v$. The equation says $D_iv_i=(1-bq)n_i$. Divide by $D_i$, multiply by $n_i$ and sum:

$$q=(1-bq)S,\quad S=\sum_i\frac{x_i}{D_i}\quad\Rightarrow\quad q=\frac{S}{1+bS}.$$

Now define

$$P=D_1D_2D_3,\qquad N=PS=x_1D_2D_3+x_2D_3D_1+x_3D_1D_2 .$$

Then $q=N/(P+bN)$. The denominator is $\det\Gamma$, since $\det\Gamma=\det D\,\det(1+bD^{-1}\mathbf n\mathbf n^T)$ and the last matrix has the eigenvalues $1,1,1+bS$. As $\det\Gamma>0$, the formula for $q$ stays valid by continuity when some $D_i$ passes through zero. Since $q>0$ as well, $N>0$. Therefore

$$\frac1q=b+R,\quad R=\frac PN,\qquad Y=\frac{9K}{2}\left[1-\frac{K}{b+R}\right],\qquad \frac{dY}{dR}=\frac{9K^2}{2(b+R)^2}>0 .$$

The direction with the lowest $R$ has the lowest energy.

With $s=x_1x_2+x_2x_3+x_3x_1$ and $p=x_1x_2x_3$, multiplying out and using $\sum x_i=1$ gives

$$P=C_{44}^3+aC_{44}^2+a^2C_{44}s+a^3p,\qquad N=C_{44}^2+2aC_{44}s+3a^2p .$$

Along 001, $s=p=0$ and $R_{001}=C_{44}+a$. Along 111 all $D_i$ equal $C_{44}+a/3$, so $R_{111}=C_{44}+a/3$.

## 4. Comparing any direction with 001 and 111

**With 001.** Subtract $(C_{44}+a)N$ from $P$. The terms without $s$ and $p$ cancel, leaving

$$P-(C_{44}+a)N=-aC_{44}s\,(2C_{44}+a)-a^2p\,(3C_{44}+2a).$$

Here $2C_{44}+a=2C'$ and $3C_{44}+2a=4C'-C_{44}$. Take out $-a$, and write the remaining factor $a$ as $2(C'-C_{44})$:

$$P-(C_{44}+a)N=-a\left[2C'C_{44}s+2(C'-C_{44})(4C'-C_{44})p\right].$$

Next put $s=(s-9p)+9p$. The coefficient of $p$ becomes $18C'C_{44}+8C'^2-10C'C_{44}+2C_{44}^2=2(2C'+C_{44})^2$. Dividing by $N$,

$$R-R_{001}=-\frac aN\left[2C'C_{44}(s-9p)+2(2C'+C_{44})^2p\right].\tag{1}$$

**With 111.** In the same way,

$$P-\left(C_{44}+\tfrac a3\right)N=\tfrac23aC_{44}^2-2aC_{44}^2s+\tfrac13a^2C_{44}s-3a^2C_{44}p$$
$$=\frac{aC_{44}}3\left[2C_{44}(1-3s)+a(s-9p)\right].$$

Inserting $a=2C'-2C_{44}$ in the bracket and collecting $2C_{44}$ gives

$$R-R_{111}=\frac{aC_{44}}{3N}\left[2C_{44}(1-4s+9p)+2C'(s-9p)\right].\tag{2}$$

**Signs of the brackets.** Let $T$ be the sum of $x_i^2x_j$ over all $i\neq j$. Because $\sum x_i=1$, we may write $s=(\sum x_i)s=T+3p$. Then

$$s-9p=T-6p=x_1(x_2-x_3)^2+x_2(x_3-x_1)^2+x_3(x_1-x_2)^2\ge0 .$$

Also $1=(\sum x_i)^3=\sum x_i^3+3T+6p$, so

$$1-4s+9p=\sum x_i^3-T+3p=\sum_i x_i(x_i-x_j)(x_i-x_k),$$

where $j,k$ are the other two indices. Order the values as $x_1\ge x_2\ge x_3$. The first two terms of the sum add to $(x_1-x_2)[x_1(x_1-x_3)-x_2(x_2-x_3)]\ge0$, and the third, $x_3(x_1-x_3)(x_2-x_3)$, is also non-negative. This is Schur's inequality.

Both brackets are thus non-negative. The bracket in (1) vanishes only if $p=0$ and $s=0$, which leaves one nonzero $x_i$: a cube axis. The bracket in (2) vanishes only if $s=9p$ and $1-4s+9p=0$, hence $1-3s=0$. Since $1-3s=\frac12[(x_1-x_2)^2+(x_2-x_3)^2+(x_3-x_1)^2]$, all $x_i$ are then equal: a 111 direction.

For $a<0$, (1) gives $R\ge R_{001}$ and (2) gives $R\le R_{111}$. For $a>0$ both inequalities reverse. For $a=0$, $R$ is constant. This proves the statement.

**A shorter argument and its range.** If all $D_i$ are positive, one may study $S=\sum f(x_i)$ with $f(x)=x/(C_{44}+ax)$ and $f''=-2aC_{44}/(C_{44}+ax)^3$. For $a<0$, $f$ is convex and $S=1/R$ is largest at a corner of the allowed region, which is 001. For $a>0$, $f$ is concave and $S$ is largest at the centre, which is 111. This needs $C_{44}+a>0$, or $C_{44}<C_{11}-C_{12}$. If $C_{44}\ge C_{11}-C_{12}$, $f$ has a pole in the allowed range, whereas (1) and (2) remain valid.

## 5. The end values and their meaning

Along 001, $b+R=C_{11}=K+\frac43C'$. Along 111, $b+R=K+\frac43C_{44}$. Both energies are therefore values of one function:

$$Y_{001}=h(C'),\qquad Y_{111}=h(C_{44}),\qquad h(G)=\frac{6KG}{K+\frac43G}.$$

In terms of the usual moduli,

$$Y_{001}=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}},\qquad Y_{111}=\frac{6C_{44}(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}} .$$

The layers of a wave relax along $\mathbf n$ but are held to a common size in the plane, so a change of shape remains. For a 001 wave this change makes the cube edges unequal and leaves their angles right, so it is resisted by $C'$. For a 111 wave the edges stay equal and the angles change, which is resisted by $C_{44}$. Since $h$ increases with $G$, the wave prefers the direction that uses the softer shear.

For $G\ll K$, $h\approx6G$: a crystal close to losing its resistance to one shear accepts the corresponding wave almost freely. For $G\gg K$, $h$ tends to $\frac92K$, the cost without any relaxation.

Along 110, $D_1=D_2=C'$ and $D_3=C_{44}$, so $R_{110}=C'$. Two crystals with round moduli show the two orders:

| $C_{11},C_{12},C_{44}$ (GPa) | $Y_{001}$ | $Y_{110}$ | $Y_{111}$ (GPa) |
|---|---|---|---|
| 100, 80, 50 | 52 | 149 | 170 |
| 100, 40, 20 | 108 | 90 | 83 |

The first has $C_{44}>C_{11}-C_{12}$ and so lies outside the range of the convexity argument.

## 6. General composition fields and the coherent spinodal

Waves with different $\mathbf k$ do not couple in linear elasticity, so their energies add. Any field with zero mean costs at least $Y_{\min}\eta^2\langle\delta^2\rangle$. Equal $\langle\delta^2\rangle$ costs the same whether it is placed in one 001-type wave or shared among the three cube axes. This theory therefore does not decide between layers and a three-dimensional pattern made of such waves.

Whether a wave grows depends also on the chemical free energy. In the regular-solution model, a mean-field model, the free energy per mixed site is

$$g(x)=\Omega x(1-x)+k_BT\left[x\ln x+(1-x)\ln(1-x)\right].$$

Let $v$ be the volume per mixed site. To second order in $A$, a wave changes the free energy per site by $\frac12g''A^2/2+Y\eta^2vA^2/2$, that is

$$\Delta F=\frac{A^2}{4}\left[\frac{k_BT}{x_0(1-x_0)}-2\Omega+2Y\eta^2v\right].$$

The bracket is the curvature. It vanishes at the spinodal temperature

$$T_s=\frac{2x_0(1-x_0)}{k_B}\left(\Omega-Y\eta^2v\right).$$

Gradient energy is omitted; if it is positive, it opposes short waves further. If $Y_{\min}\eta^2v>\Omega$, the formula gives no positive temperature, and the coherent bulk alloy is stable against small waves at every temperature in this model.

## 7. Example: InGaAs with equal In and Ga content

The mixed sites are the cation sites. Rough typical inputs are $C_{11},C_{12},C_{44}=100,49,50$ GPa, lattice constant $a_0=0.586$ nm, $\eta=0.07$ per unit In fraction and $\Omega=0.12$ eV per cation. Here $2C_{44}-(C_{11}-C_{12})=100-51=49$ GPa, so 001 waves are cheapest:

$$Y_{001}=\frac{51\times198}{100}\ \text{GPa}=101\ \text{GPa}.$$

The volume per cation is $v=a_0^3/4=0.0503$ nm³. With 1 GPa nm³ = 6.24 eV,

$$Y_{001}\eta^2v=101\times0.0049\times0.0503\times6.24\ \text{eV}=0.155\ \text{eV}.$$

Along 110 and 111 the same product is 0.215 and 0.230 eV. A wave with $A=0.1$ multiplies these by $A^2/2=0.005$, giving 0.78, 1.07 and 1.15 meV per cation along 001, 110 and 111.

Without elastic energy, $T_s=0.5\times0.12\ \text{eV}/k_B\approx700$ K. At a low growth temperature of 600 K the curvature is then $-0.03$ eV, and the incoherent alloy would be unstable. The coherent 001 term raises it to $+0.28$ eV. (At the more usual growth temperatures of roughly 750–900 K the curvature is positive for this $\Omega$ even without the elastic term.) Since 0.155 eV exceeds $\Omega$, the formal coherent $T_s$ is negative, about $-200$ K: there is no coherent bulk spinodal for these inputs.

## 8. What the free surface and other omissions change

**Surface relaxation.** Consider a flat film, lattice-matched on average to a thick substrate, with a wave along [100] that is uniform along [010]. The substrate fixes the strain along [010], so $e_{yy}=-\eta\delta$ everywhere. A surface can at best relax all other stresses. The energy density is then $\frac12E\eta^2\delta^2$, with $E$ the Young modulus along 100. Setting $\sigma_{xx}=\sigma_{zz}=0$ gives $e_{xx}=e_{zz}=-C_{12}e_{yy}/(C_{11}+C_{12})$, and

$$E=C_{11}-\frac{2C_{12}^2}{C_{11}+C_{12}}=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}+C_{12}}=68\ \text{GPa}.$$

The cost is therefore at least $\frac12E/Y_{001}=0.34$ of the bulk value, or 0.052 eV per cation. A free plate much thinner than the wavelength approaches this bound. So does a supported film of thickness $h$ with $kh\gtrsim4$ if the wave decays from the surface as $\delta\propto e^{kz}\cos kx$ ($z<0$ in the crystal): the relaxed strains $\varepsilon_{xx}=\varepsilon_{zz}\propto\delta$, $\varepsilon_{xz}=0$ fit together into a displacement field when $\partial_x^2\delta+\partial_z^2\delta=0$, which this profile satisfies. A wave that is uniform through the depth of a supported film costs more, about 0.48 of the bulk value near its cheapest thickness, $kh\approx1.25$, with a spinodal near 270 K. The spinodal for such waves is thus at most about 390 K, still below 600 K. For these waves surface relaxation can restore a spinodal, but within this model not at the chosen growth temperature.

**Smaller effects.** Each is sized for the 001 wave with $A=0.1$.

- *Composition-dependent moduli.* Take rough slopes of $-36,-8,-20$ GPa per unit In fraction for $C_{11},C_{12},C_{44}$. Numerical minimisation over the common in-plane strain of the layers lowers the energy by about 0.1 %. With these slopes, $2C_{44}-(C_{11}-C_{12})$ is 55 GPa at the Ga end and 43 GPa at the In end, so the preferred direction does not change.
- *Temperature.* A rough softening of $10^{-4}$ per kelvin from 300 to 600 K lowers the cost by 3 %, to 0.151 eV. GaAs also expands more than InAs, so $\eta$ falls slightly. Starting from $\eta=0.0692$ and with rough expansion coefficients, both effects together give about 0.146 eV, still above $\Omega$.
- *Nonlinearity.* The misfit strain amplitude is $\eta A=0.007$. If moduli change by roughly 6 times the strain, the local change is 4 %. Its first-order energy is proportional to $\delta^3$ and averages to zero for a cosine. What remains is of the order of the square of the local change, about 0.2 %.
- *Discrete planes.* A chain of planes at spacing $d=a_0/2$ with nearest-neighbour springs has its stiffness reduced by the factor $[\sin(kd/2)/(kd/2)]^2$. At a wavelength of 10 nm this is a reduction of 0.3 %. The change of the wave energy is a different number and depends on how the misfit enters: it is zero if each spring carries its own misfit, and a reduction by the factor $\cos^2(kd/2)$, or 0.8 %, if each spring takes the mean composition of its two planes. Either way it stays below 1 % at this wavelength.

**Beside real layers.** The inputs are in the usual range for InGaAs, but $\Omega$ is the least certain (a Keating force-field model of the random alloy gives about 0.13 eV, which would move the incoherent spinodal to about 750 K and the surface bound to about 450 K), and the absence of a coherent bulk spinodal requires $\Omega$ below about 0.15 eV (0.155 eV for $\eta=0.07$, 0.152 eV for $\eta=0.0692$, the value from the lattice constants of GaAs and InAs). Real growth also departs from the model at the surface, where atoms are mobile, the surface may be rough, and surface energies depend on composition. Composition modulation does occur in some III–V films, and bulk stability does not exclude it. Misfit dislocations break coherency as well; if they removed the whole elastic cost, the limit would return to about 700 K.

Numbers in the example were calculated in double precision.
